# Why surface diffusion digs trenches beside a ridge and Laplacian smoothing does not: a numerical check

```python
"""
Result under test: a non-negative ridge h(x,t) obeying h_t = -B h_xxxx digs
trenches (h < 0) because the Green function of that equation changes sign;
under h_t = nu h_xx it never does.
Green function: G = g(x/l)/l, l = (B t)^(1/4),
g(u) = (1/pi) int_0^inf cos(k u) exp(-k^4) dk.
Gaussian ridge: height H, standard deviation sigma, tau = B t / sigma^4.
B = D_s * stiffness * Omega^2 * n_s / (k_B T): D_s surface diffusivity,
Omega atomic volume, n_s areal density of surface atoms.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq, minimize_scalar
from scipy.integrate import solve_ivp


def trapezoid_weights(grid):
    weights = np.full(grid.size, grid[1] - grid[0])
    weights[[0, -1]] *= 0.5
    return weights


# ---------- the fourth-order Green function ----------
k = np.linspace(0.0, 2.6, 1301)
k_weight = trapezoid_weights(k) * np.exp(-k**4) / np.pi


def g(u):
    return np.cos(np.multiply.outer(u, k)) @ k_weight


def g_third_derivative(u):
    return np.sin(np.multiply.outer(u, k)) @ (k_weight * k**3)


u = np.linspace(0.0, 45.0, 4501)
gu = g(u)
wu = 2 * trapezoid_weights(u)          # factor 2: both sides of an even function
ode_error = np.max(np.abs(g_third_derivative(u) - u * gu / 4))
assert ode_error < 1e-12
area, m2, m4 = [float(wu @ (u**n * gu)) for n in (0, 2, 4)]
assert abs(area - 1) < 1e-8 and abs(m2) < 1e-6 and abs(m4 + 24) < 1e-4
kappa = 0.5
exp_moment = float(wu @ (np.cosh(kappa * u) * gu))
assert abs(exp_moment - np.exp(-kappa**4)) < 1e-5

near = u < 14
flips = np.where(gu[near][:-1] * gu[near][1:] < 0)[0][:3]
zeros = np.array([brentq(g, u[i], u[i + 1]) for i in flips])
a_decay = 3 * 2 ** (-11 / 3)
saddle_zeros = ((2 * np.pi / 3 + np.pi * np.arange(3))
                / (np.sqrt(3) * a_decay)) ** 0.75
zero_error = np.abs(saddle_zeros / zeros - 1)
assert zero_error[0] < 0.05 and zero_error[1] < 0.01
assert np.all(np.diff(zero_error) < 0)
# amplitude of the saddle-point form, tested where the cosine is not small
u_test = 12.0
phase = np.sqrt(3) * a_decay * u_test ** (4 / 3) - np.pi / 6
g_saddle = (np.sqrt(np.pi / 6) / np.pi * (4 / u_test) ** (1 / 3)
            * np.exp(-a_decay * u_test ** (4 / 3)) * np.cos(phase))
assert abs(g_saddle - g(u_test)) < 0.1 * np.max(np.abs(gu[(u > 11) & (u < 13)]))

fit = minimize_scalar(g, bounds=(zeros[0], zeros[1]), method="bounded",
                      options={"xatol": 1e-8})
u_min, g_min = float(fit.x), float(fit.fun)
u_lobe = np.linspace(0.0, zeros[0], 2001)
central_area = float(2 * trapezoid_weights(u_lobe) @ g(u_lobe))
assert g_min < 0 and central_area > 1


# ---------- Gaussian ridge (H = sigma = 1) by its cosine integral ----------
def ridge(x, tau):
    q = np.linspace(0.0, min(9.0, 2.6 * tau**-0.25), 801)
    weight = trapezoid_weights(q) * np.exp(-q**2 / 2 - tau * q**4)
    return np.cos(np.multiply.outer(x, q)) @ weight * np.sqrt(2 / np.pi)


def trench(tau):
    x = np.linspace(0.0, 10 + 10 * tau**0.25, 1001)
    i = int(np.argmin(ridge(x, tau)))
    best = minimize_scalar(lambda s: ridge(s, tau), bounds=(x[i - 1], x[i + 1]),
                           method="bounded", options={"xatol": 1e-8})
    return float(best.x), float(-best.fun)


early_tau = 0.002
early_x, early_depth = trench(early_tau)
assert early_depth > 1e-12             # far above rounding noise

tiny = 1e-4


def height_change(x):
    return ridge(x, tiny) - np.exp(-x**2 / 2)


def outer_volume_change(x):
    s = np.linspace(x, 12.0, 2001)
    return float(trapezoid_weights(s) @ height_change(s))


sink_edge = brentq(height_change, 1.5, 3.0)
flux_reversal = brentq(outer_volume_change, 1.0, 2.3)
assert abs(sink_edge - np.sqrt(3 + np.sqrt(6))) < 0.01
assert abs(flux_reversal - np.sqrt(3)) < 0.01
assert height_change(3.0) < 0 and outer_volume_change(2.3) < 0

late_tau = 1e4
late_x, late_depth = trench(late_tau)
law_depth = np.sqrt(2 * np.pi) * abs(g_min) * late_tau**-0.25
assert abs(late_depth / law_depth - 1) < 0.01
assert abs(late_x / (u_min * late_tau**0.25) - 1) < 0.01

deepest = minimize_scalar(lambda s: -trench(np.exp(s))[1],
                          bounds=(np.log(0.01), np.log(100.0)), method="bounded")
tau_deep, depth_deep = float(np.exp(deepest.x)), float(-deepest.fun)
assert 0.02 < tau_deep < 50
assert depth_deep > trench(tau_deep / 3)[1]
assert depth_deep > trench(tau_deep * 3)[1]

# ---------- independent evolution by a finite-difference matrix ----------
xg = np.linspace(-15.0, 15.0, 801)
dx = xg[1] - xg[0]
laplacian = (np.diag(np.full(801, -2.0)) + np.diag(np.ones(800), 1)
             + np.diag(np.ones(800), -1)) / dx**2
eigenvalue, mode = np.linalg.eigh(laplacian)


def evolve(start, factor):
    return mode @ (factor * (mode.T @ start))


matrix_gauss = evolve(np.exp(-xg**2 / 2), np.exp(-0.5 * eigenvalue**2))
matrix_error = float(np.max(np.abs(matrix_gauss - ridge(xg, 0.5))))
assert matrix_error < 1e-3

cap = np.maximum(0.0, 1 - xg**2)       # compact ridge, half-width 1, height 1
cap_fourth = evolve(cap, np.exp(-eigenvalue**2))
cap_early = evolve(cap, np.exp(-1e-3 * eigenvalue**2))
cap_laplace = evolve(cap, np.exp(eigenvalue))
lobe_left, lobe_right = 1 + zeros[0], zeros[1] - 1
inside = (xg > lobe_left) & (xg < lobe_right)
assert inside.sum() > 5 and np.all(cap_fourth[inside] < 0)
assert cap_early.min() < -1e-4
assert cap_laplace.min() > -1e-12
laplace_moment = float(np.sum(cap_laplace * np.exp(kappa * xg))
                       / np.sum(cap * np.exp(kappa * xg)))
assert abs(laplace_moment - np.exp(kappa**2)) < 1e-3

# ---------- ridge with exponential tails: sech^2(x) ----------
ks = np.linspace(0.0, 26.0, 2601)
sech_transform = np.full(ks.size, 2.0)
sech_transform[1:] = np.pi * ks[1:] / np.sinh(np.pi * ks[1:] / 2)
xs = np.linspace(0.0, 12.0, 1201)
sech_start = 1 / np.cosh(xs) ** 2
cos_table = np.cos(np.outer(xs, ks))


def sech_ridge(bt):
    return cos_table @ (trapezoid_weights(ks) * sech_transform
                        * np.exp(-bt * ks**4)) / np.pi


assert np.max(np.abs(sech_ridge(0.0) - sech_start)) < 1e-12
xm = np.linspace(0.0, 30.0, 6001)
profile = 1 / np.cosh(xm) ** 2
wm = trapezoid_weights(xm)
bt_bound = float((wm @ (xm**4 * profile)) / (24 * (wm @ profile)))
sech_bt_early = 0.005
sech_ratio = float(np.min(sech_ridge(sech_bt_early) / sech_start))
sech_late_min = float(np.min(sech_ridge(bt_bound)))
assert sech_ratio > 0 and sech_late_min < -1e-10

# ---------- worked example: rough typical values for platinum ----------
T = 1200.0                             # K
H, sigma = 50.0, 250.0                 # nm
time = 3600.0                          # s
D_s_cm2, D_v_cm2 = 3e-8, 1e-13         # cm2/s, surface and volume, rough
stiffness_SI = 2.0                     # J/m2, rough
lattice = 0.39                         # nm, rough
vapour_torr = 1e-14                    # Torr, rough
kT = const.k * T / const.e             # eV
stiffness = stiffness_SI / const.e * 1e-18     # eV/nm2
omega = lattice**3 / 4                 # nm3, four atoms per cubic cell
layer = omega ** (1 / 3)               # nm
n_s = omega ** (-2 / 3)                # 1/nm2
D_s = D_s_cm2 * 1e14                   # nm2/s
B = D_s * stiffness * omega**2 * n_s / kT      # nm4/s
tau = B * time / sigma**4
x_tr, d_tr = trench(tau)
peak = float(ridge(0.0, tau))
depth_slow, depth_fast = trench(tau / 3)[1], trench(tau * 3)[1]

# ---------- effects left out of the linear model ----------
xn = np.linspace(-14.0, 14.0, 281)
dn = xn[1] - xn[0]


def nonlinear_depth(slope, anisotropy):
    """Trench depth / H from the full-slope surface-diffusion equation.
    Surface energy ~ 1 + anisotropy*cos(4 angle); stiffness is scaled to its
    value on the flat surface."""
    def rate(_, y):
        yp = np.pad(y, 2)
        p = slope * (yp[2:] - yp[:-2]) / (2 * dn)
        stiff = ((1 - 15 * anisotropy * np.cos(4 * np.arctan(p)))
                 / (1 - 15 * anisotropy))
        curvature = (stiff * (yp[2:] - 2 * yp[1:-1] + yp[:-2]) / dn**2
                     / (1 + p**2) ** 1.5)
        p_half = slope * np.diff(yp)[1:-1] / dn
        return -np.diff(np.diff(curvature) / dn / np.sqrt(1 + p_half**2)) / dn
    run = solve_ivp(rate, (0.0, tau), np.exp(-xn**2 / 2), method="LSODA",
                    t_eval=[tau], rtol=1e-8, atol=1e-11, lband=2, uband=2)
    assert run.success
    y = run.y[:, -1]
    i = int(np.argmin(y))
    left, mid, right = y[i - 1], y[i], y[i + 1]
    return float(-(mid - (right - left) ** 2 / (8 * (left - 2 * mid + right))))


anisotropy = -0.02
depth_linear = nonlinear_depth(0.0, 0.0)
depth_slope = nonlinear_depth(H / sigma, 0.0)
depth_aniso = nonlinear_depth(H / sigma, anisotropy)
assert abs(depth_linear / d_tr - 1) < 0.01
slope_shift = depth_slope / depth_linear - 1
aniso_shift = depth_aniso / depth_linear - 1
assert abs(slope_shift) < 0.1 and abs(aniso_shift) < 0.15

volume_ratio = D_v_cm2 * sigma / (D_s_cm2 * omega * n_s)
pressure = vapour_torr * const.torr
mass = 195.08 * const.atomic_mass
evaporation_flux = pressure / np.sqrt(2 * np.pi * mass * const.k * T) * 1e-18
A = evaporation_flux * omega**2 * stiffness / kT       # nm2/s
evaporation_ratio = A * sigma**2 / B
thermal_width = np.sqrt(kT / (2 * np.pi * stiffness) * np.log(sigma / layer))
assert volume_ratio < 0.05 and evaporation_ratio < 1e-3
assert thermal_width < d_tr * H

# ---------- printed numbers ----------
print(f"g(0) = {g(0.0):.5f}; max error of g'''=u g/4: {ode_error:.1e}")
print(f"moments of g, orders 0, 2, 4: {area:.6f}, {abs(m2):.1e} (abs), {m4:.4f}")
print(f"int g exp(u/2) du = {exp_moment:.5f}; exp(-1/16) = {np.exp(-1/16):.5f}")
print("first zeros of g, u =", np.round(zeros, 4))
print("saddle-point zeros, u =", np.round(saddle_zeros, 4))
print(f"first minimum of g: u = {u_min:.4f}, g = {g_min:.6f}")
print(f"|g_min|/g(0) = {abs(g_min)/g(0.0):.4f}")
print(f"area of central lobe of g = {central_area:.4f}")
print(f"Gaussian: initial flux reverses at x/sigma = {flux_reversal:.3f}")
print(f"Gaussian: surface sinks beyond x/sigma = {sink_edge:.3f}")
print(f"Gaussian, tau={early_tau}: trench at {early_x:.2f} sigma,"
      f" depth/H = {early_depth:.1e}")
print(f"Gaussian, tau={late_tau:.0f}: depth/H = {late_depth:.6f},"
      f" late law {law_depth:.6f}")
print(f"Gaussian deepest trench: tau = {tau_deep:.3f}, depth/H = {depth_deep:.4f}")
print(f"matrix against cosine integral, max difference/H = {matrix_error:.1e}")
print(f"compact ridge, half-width 1, Bt=1: h<0 assured for"
      f" {lobe_left:.3f} < x < {lobe_right:.3f}")
print(f"compact ridge min h: Bt=0.001: {cap_early.min():.5f},"
      f" Bt=1: {cap_fourth.min():.5f}")
print(f"compact ridge, Laplacian, nu t=1: min h = {cap_laplace.min():.1e}")
print(f"Laplacian exponential-moment factor = {laplace_moment:.4f},"
      f" exp(1/4) = {np.exp(0.25):.4f}")
print(f"sech2 ridge, Bt={sech_bt_early}: min h/h(0) = {sech_ratio:.4f} (|x|<=12)")
print(f"sech2 ridge: trench certain from Bt = {bt_bound:.4f};"
      f" min h there = {sech_late_min:.2e}")
print(f"Pt example: T = {T:.0f} K, kT = {kT:.4f} eV, t = {time:.0f} s")
print(f"ridge height H = {H:.0f} nm, sigma = {sigma:.0f} nm,"
      f" max slope = {H/sigma*np.exp(-0.5):.3f}")
print(f"rough D_s = {D_s_cm2:.0e} cm2/s, stiffness = {stiffness:.2f} eV/nm2")
print(f"rough lattice constant = {lattice} nm, Omega = {omega:.5f} nm3,"
      f" n_s = {n_s:.2f} nm^-2")
print(f"B = {B:.3e} nm4/s; sigma^4/B = {sigma**4/B:.0f} s; tau = {tau:.3f}")
print(f"diffusion length (Bt)^(1/4) = {(B*time)**0.25:.1f} nm")
print(f"remaining ridge height = {peak*H:.2f} nm")
print(f"trench: distance = {x_tr*sigma:.0f} nm, depth = {d_tr*H:.3f} nm")
print(f"trench depth in atomic layers of {layer:.3f} nm = {d_tr*H/layer:.1f}")
print(f"deepest trench: {depth_deep*H:.3f} nm at t = {tau_deep*sigma**4/B:.0f} s")
print(f"trench depth, D_s/3 and 3 D_s: {depth_slow*H:.3f}, {depth_fast*H:.3f} nm")
print(f"grid error of the linear check run = {100*(depth_linear/d_tr-1):.2f} %")
print(f"depth shift from finite slope = {100*slope_shift:.2f} %")
print(f"depth shift, slope and energy anisotropy {anisotropy} ="
      f" {100*aniso_shift:.2f} %")
print(f"rough D_v = {D_v_cm2:.0e} cm2/s; volume/surface diffusion rate"
      f" = {volume_ratio:.1e}")
print(f"rough vapour pressure = {vapour_torr:.0e} Torr;"
      f" evaporation/surface rate = {evaporation_ratio:.1e}")
print(f"thermal roughness of the surface = {thermal_width:.3f} nm")
print("done: every assertion held")
```

Running it gives:

```
g(0) = 0.28852; max error of g'''=u g/4: 1.4e-15
moments of g, orders 0, 2, 4: 1.000000, 3.0e-13 (abs), -24.0000
int g exp(u/2) du = 0.93941; exp(-1/16) = 0.93941
first zeros of g, u = [3.4535 6.7843 9.6359]
saddle-point zeros, u = [3.403  6.7658 9.6252]
first minimum of g: u = 4.5918, g = -0.029807
|g_min|/g(0) = 0.1033
area of central lobe of g = 1.1044
Gaussian: initial flux reverses at x/sigma = 1.733
Gaussian: surface sinks beyond x/sigma = 2.335
Gaussian, tau=0.002: trench at 5.68 sigma, depth/H = 2.8e-09
Gaussian, tau=10000: depth/H = 0.007428, late law 0.007471
Gaussian deepest trench: tau = 1.366, depth/H = 0.0419
matrix against cosine integral, max difference/H = 3.2e-05
compact ridge, half-width 1, Bt=1: h<0 assured for 4.453 < x < 5.784
compact ridge min h: Bt=0.001: -0.02772, Bt=1: -0.03535
compact ridge, Laplacian, nu t=1: min h = -1.2e-14
Laplacian exponential-moment factor = 1.2840, exp(1/4) = 1.2840
sech2 ridge, Bt=0.005: min h/h(0) = 0.9211 (|x|<=12)
sech2 ridge: trench certain from Bt = 0.1184; min h there = -2.35e-02
Pt example: T = 1200 K, kT = 0.1034 eV, t = 3600 s
ridge height H = 50 nm, sigma = 250 nm, max slope = 0.121
rough D_s = 3e-08 cm2/s, stiffness = 12.48 eV/nm2
rough lattice constant = 0.39 nm, Omega = 0.01483 nm3, n_s = 16.57 nm^-2
B = 1.319e+06 nm4/s; sigma^4/B = 2960 s; tau = 1.216
diffusion length (Bt)^(1/4) = 262.5 nm
remaining ridge height = 29.92 nm
trench: distance = 1328 nm, depth = 2.095 nm
trench depth in atomic layers of 0.246 nm = 8.5
deepest trench: 2.097 nm at t = 4045 s
trench depth, D_s/3 and 3 D_s: 1.868, 1.991 nm
grid error of the linear check run = -0.11 %
depth shift from finite slope = 0.02 %
depth shift, slope and energy anisotropy -0.02 = -0.05 %
rough D_v = 1e-13 cm2/s; volume/surface diffusion rate = 3.4e-03
rough vapour pressure = 1e-14 Torr; evaporation/surface rate = 9.1e-12
thermal roughness of the surface = 0.096 nm
done: every assertion held
```
